# Ionic Permittivity from Dipole Fluctuations under Conducting Boundaries

If a polar lattice is sampled with its surface charge left uncompensated along z, the zero-field fluctuation formula gives the wrong permittivity with a small error bar. In the HfO₂-like lattice treated below, the normalized fluctuation is then 3.99 ± 0.01, while the ionic susceptibility is 19.9. Adding 3.99 to the electronic part, 5.0, gives a permittivity of 9.0 instead of 24.9. A 2 nm film would be assigned an equivalent oxide thickness of 0.87 nm instead of 0.31 nm. Longer sampling does not help, because the boundary condition is at fault.

## What is computed

A periodic cell of fixed volume \(V\) holds \(N\) classical ions. Their displacements form the vector \(u\) with \(3N\) components, and \(Z\) is the \(3\times3N\) matrix of Born charges, in coulombs in the general formulas. The ionic cell dipole is \(M=Zu\). Neutrality means that a uniform translation leaves \(M\) unchanged. The electrons follow the ions adiabatically; with the ions clamped they give the permittivity \(\varepsilon_\infty\), isotropic here.

At zero macroscopic field the energy is \(\tfrac12u^T\Phi u\), with \(\Phi\) positive definite apart from the three translations. In a field \(E\),

\[
U_E=\tfrac12u^T\Phi u-E^TZu+(\text{terms without }u).
\]

The polarization is \(P=M/V+\varepsilon_0(\varepsilon_\infty-1)E\), so \(\varepsilon_{ab}=\delta_{ab}+\partial P_a/(\varepsilon_0\,\partial E_b)=\varepsilon_\infty\delta_{ab}+\chi_{ab}\), where \(\chi_{ab}=\partial M_a/(\varepsilon_0V\,\partial E_b)\). The claim is

\[
\chi_{ab}=\frac{\langle M_aM_b\rangle-\langle M_a\rangle\langle M_b\rangle}{\varepsilon_0VkT}
=\frac{(Z\Phi^+Z^T)_{ab}}{\varepsilon_0V},
\]

with the average taken at \(E=0\) and \(\Phi^+\) the pseudo-inverse.

## Two routes to the susceptibility

**Inversion.** Setting the derivative of \(U_E\) to zero gives \(\Phi u=Z^TE\). For a translation \(t\), \(t^TZ^TE=(Zt)^TE=0\), so the right side has no component along the null space and a solution exists: \(u=\Phi^+Z^TE\) plus any translation. The translation drops out of \(M\), hence \(M=Z\Phi^+Z^TE\). One may instead pin one ion, delete its rows and columns, and solve the smaller system. The deleted equations hold automatically, since the force equations sum to zero.

**Fluctuations.** With \(\beta=1/kT\) and \(U\) the zero-field energy,

\[
\langle M_a\rangle_E=\frac{\int M_a\,e^{-\beta(U-E\cdot M)}du}{\int e^{-\beta(U-E\cdot M)}du}.
\]

Differentiating the numerator with respect to \(E_b\) brings down \(\beta M_b\); differentiating the denominator gives the product of means:

\[
\frac{\partial\langle M_a\rangle}{\partial E_b}=\beta\left(\langle M_aM_b\rangle-\langle M_a\rangle\langle M_b\rangle\right).
\]

Dividing by \(\varepsilon_0V\) gives the fluctuation formula. This step does not use the harmonic form of \(U\), but it does need classical ions and charges independent of the field. Translations cancel between numerator and denominator.

For the harmonic lattice, an eigenvector of \(\Phi\) with eigenvalue \(\lambda>0\) has energy \(\tfrac12\lambda q^2\) and variance \(kT/\lambda\). Hence \(\langle uu^T\rangle=kT\,\Phi^+\) off the translations and \(\langle MM^T\rangle=kT\,Z\Phi^+Z^T\), which joins the two routes. The temperature and the masses cancel from \(\chi\).

## Force constants at zero field

The model has springs between neighbouring Hf and O ions plus point-dipole coupling screened by \(\varepsilon_\infty\). A bond along the unit vector \(\hat r\) has the matrix \(S\,1+(L-S)\hat r\hat r^T\), where \(L\) and \(S\) are the stretching and sideways constants. It is subtracted from the block \(\Phi_{ij}\) and added to \(\Phi_{ii}\). With charges now in units of \(e\), the dipole coupling adds

\[
-\frac{Z_iZ_je^2}{4\pi\varepsilon_0\varepsilon_\infty}\,T(d_{ij}),\qquad
T(d)=\sum_R\nabla\nabla\frac1r\Big|_{r=R+d},
\]

where \(d_{ij}\) joins the two ions, \(R\) runs over lattice vectors and \(r=0\) is left out. In cubic fluorite these terms sum to zero along each row by symmetry and neutrality, so a translation costs no energy. At sites of lower symmetry they generally do not, and each row sum must then be subtracted from \(\Phi_{ii}\).

The sum is conditionally convergent, and the boundary condition enters here. The Fourier transform of \(\nabla\nabla(1/r)\) is \(-4\pi kk^T/k^2\), whose limit at \(k\to0\) depends on direction: it is the macroscopic field. Conducting boundaries remove that field, so the \(k=0\) term is dropped.

For the Ewald split, write \(1/r=\mathrm{erfc}(\eta r)/r+\mathrm{erf}(\eta r)/r\). The gradient of the first part is \(-Br\); a second derivative gives \(Crr^T-B\,1\) with \(C=-B'/r\). With \(G=e^{-\eta^2r^2}/\sqrt\pi\),

\[
B=\frac{\mathrm{erfc}(\eta r)}{r^3}+\frac{2\eta G}{r^2},\qquad C=\frac{3B}{r^2}+\frac{4\eta^3G}{r^2}.
\]

The smooth part is summed in Fourier space:

\[
T(d)=\sum_{r\ne0}(Crr^T-B\,1)-\frac{4\pi}{V}\sum_{k\neq0}\frac{kk^T}{k^2}e^{-k^2/4\eta^2}\cos(k\cdot d)+\delta_{d,0}\frac{4\eta^3}{3\sqrt\pi}\,1 .
\]

The last term removes the ion's action on itself: near the origin \(\mathrm{erf}(\eta r)/r=(2\eta/\sqrt\pi)(1-\eta^2r^2/3+\dots)\), whose second derivative is \(-(4\eta^3/3\sqrt\pi)\,1\).

A direct sum with a wide spherical taper checks this. Away from the origin the dipole tensor is traceless. Its transform is therefore \(-4\pi(kk^T/k^2-\tfrac13 1)\), and its spherical average at \(k=0\) is zero. For \(d\) not a lattice vector, \(\sum_{k\ne0}e^{ik\cdot d}=-1\), so the tapered sum equals \(T(d)-\frac{4\pi}{3V}1\). Thus \(T\) is the tapered sum plus the Lorentz term. For two Hf ions half a face diagonal apart, with the tapered sum extrapolated to infinite width from Gaussian tapers of widths \(3a\) and \(6a\), the two evaluations differ by \(1.2\times10^{-5}\) of \(4\pi/V\).

**Closed form for fluorite.** Let the Hf sublattice shift by \(s\) against both O sublattices. Every ion sees each sublattice with cubic or tetrahedral symmetry, so the traceless tapered sums vanish and the Lorentz field \(P_{\rm ion}/(3\varepsilon_0\varepsilon_\infty)\) remains. Here \(P_{\rm ion}=Z_{\rm Hf}es/v\), with \(v=a^3/4\) the primitive volume. The eight bonds of Hf contribute \(K=8S+\tfrac83(L-S)=\tfrac83(L+2S)\). The energy per primitive cell is

\[
\tfrac12Ks^2-\frac12\frac{(Z_{\rm Hf}es)^2}{3\varepsilon_0\varepsilon_\infty v}-Z_{\rm Hf}e\,sE .
\]

With \(A=Z_{\rm Hf}^2e^2/(\varepsilon_0v)\), the minimum is at \(s=Z_{\rm Hf}eE/[K-A/(3\varepsilon_\infty)]\), and \(\chi=Z_{\rm Hf}es/(\varepsilon_0vE)\) becomes

\[
\chi=\frac{A}{K-A/(3\varepsilon_\infty)} .
\]

The Lorentz softening cancels part of the bond stiffness, which raises \(\chi\). A small relative change of \(K\) changes \(\chi\) by \(-K/[K-A/(3\varepsilon_\infty)]\) times as much. When the denominator reaches zero the polar mode loses its stability and the harmonic calculation has no equilibrium to describe. Other modes can become unstable earlier, so a positive denominator alone does not prove that the lattice is stable.

## A sampler without step-size bias in the positions

The sampler uses forces alone. Each step of length \(h\) is a half kick, half drift, thermostat, half drift and half kick. Take one mode of frequency \(\omega\) in mass-weighted coordinates and start with uncorrelated Gaussian \(x,v\) of variances \(kT/\omega^2\) and \(kT(1-\omega^2h^2/4)\).

1. Half kick, \(v_1=v-\tfrac12h\omega^2x\). The variance of \(v_1\) is \(kT(1-\omega^2h^2/4)+\tfrac14h^2\omega^4\,kT/\omega^2=kT\), and its covariance with \(x\) is \(-\tfrac12hkT\).
2. Half drift, \(x_1=x+\tfrac12hv_1\). The covariance becomes \(-\tfrac12hkT+\tfrac12hkT=0\), and the variance of \(x_1\) is \(kT/\omega^2-\tfrac12h^2kT+\tfrac14h^2kT=kT/\omega^2-\tfrac14h^2kT\).
3. Thermostat, \(v_2=cv_1+\sqrt{(1-c^2)kT}\,\xi\), with \(c=e^{-\gamma h}\) and \(\xi\) a unit normal number. The velocity already has variance \(kT\) and no correlation with position, so nothing changes.
4. Half drift, \(x_2=x_1+\tfrac12hv_2\). The position variance returns to \(kT/\omega^2\), and the covariance is \(\tfrac12hkT\).
5. Half kick, \(v_3=v_2-\tfrac12h\omega^2x_2\). The covariance returns to zero, and the velocity variance is \(kT-\tfrac12\omega^2h^2kT+\tfrac14\omega^2h^2kT=kT(1-\omega^2h^2/4)\).

The starting distribution is restored, and its position variance is the Boltzmann value for any \(\omega h<2\). This exactness is limited to harmonic forces; with anharmonic forces the result must be checked against a smaller step. The velocities at the end of a step are biased by a factor that depends on the mode frequency, so they make a poor thermometer for a lattice. Those taken right after the thermostat have the variance \(kT\) for every mode and can be used instead.

With the thermostat outside a kick–drift–kick step, the result differs. Let \(\cos\theta=1-\omega^2h^2/2\) and \(\kappa=\omega\sqrt{1-\omega^2h^2/4}\), so that \(\sin\theta=h\kappa\). The step is

\[
x'=x\cos\theta+\frac v\kappa\sin\theta,\qquad v'=v\cos\theta-\kappa x\sin\theta ,
\]

a rotation of \((\kappa x,v)\). The thermostat holds the variance of \(v\) at \(kT\), so that of \(x\) is \(kT/\kappa^2\), too large by \(1/(1-\omega^2h^2/4)\). For the polar mode here \(\omega h=0.276\), and the excess is 1.9 %. Solving the stationary covariance equation of each scheme's linear map confirms both results.

## Pseudocode

```
input: cell, positions, Z, eps_inf, springs, masses, T, h, gamma
build Phi with the k=0 dipole term omitted
require: charges sum to zero; Phi annihilates translations
require: all other eigenvalues of Phi positive; omega_max*h < 2
chi_inv = Z pinv(Phi) Z^T / (eps0 V)

for each independent replica:
    u = 0; v = thermal; F = -Phi u
    repeat n_equil + n_steps times:
        v += h/2 * F/m
        u += h/2 * v
        v  = c*v + sqrt((1-c^2) kT/m) * normal()
        u += h/2 * v
        F  = -Phi u
        v += h/2 * F/m
        after equilibration: accumulate M = Z u and M M^T
chi = (<M M^T> - <M><M>^T) / (eps0 V kT)   # averages pooled over all replicas
error = replica standard deviation / sqrt(replicas)
compare chi with chi_inv; report eps_inf + chi
```

Positions must not be wrapped into the cell. One wrapped Hf ion would change \(M\) by \(5.6\times5.1=28.6\) eÅ, against an rms dipole of 0.61 eÅ. If symmetry fixes the mean dipole at zero, as here, the mean product can be used without subtraction.

## Error bar and cost

Let \(C(t)\) be the normalized correlation function of a Gaussian dipole component with variance \(\sigma_M^2\). The covariance of \(M^2\) at two times is \(2\sigma_M^4C^2\). Averaging over a long time \(t_s\) gives the variance \((2\sigma_M^4/t_s)\int_{-\infty}^{\infty}C^2dt=4\sigma_M^4\tau/t_s\), with \(\tau=\int_0^\infty C^2dt\). The relative error is therefore \(2\sqrt{\tau/t_s}\).

In fluorite one polar mode carries each dipole component, and for small \(h\) it obeys \(C''+\gamma C'+\omega^2C=0\), \(C(0)=1\), \(C'(0)=0\). Put \(J=\int_0^\infty C'^2dt\). Multiplying by \(C'\) and integrating gives \(\gamma J-\omega^2/2=0\). Multiplying by \(C\) gives \(-J-\gamma/2+\omega^2\tau=0\). Eliminating \(J\),

\[
\tau=\frac12\left(\frac1\gamma+\frac{\gamma}{\omega^2}\right),
\]

which is smallest at \(\gamma=\omega\). Weak friction leaves the mode energy correlated for long; strong friction makes the position creep.

A dense force evaluation costs about \((3N)^2\) multiplications, and a direct solve scales as \((3N)^3\). For 12 ions the solve is far cheaper, so sampling serves here to validate a sampler before it is used with anharmonic forces. In a perfect harmonic crystal a larger cell does not reduce the relative error per unit time, because \(M\) still follows only the zone-centre polar modes, one per component in fluorite; replicas of a small cell do.

## Worked example

The cubic cell has \(a=5.10\) Å and 12 ions, charges 5.6 and −2.8 e, \(\varepsilon_\infty=5.0\), \(L=7.00\) and \(S=0.25\) eV/Å², at 300 K. Then \(K=\tfrac83(7.00+0.50)=20.0\) eV/Å² and \(A=171.1\) eV/Å². The Lorentz softening is \(171.1/15=11.4\) eV/Å², leaving 8.59 eV/Å², so

\[
\chi=171.1/8.59=19.9,\qquad \varepsilon=5.0+19.9=24.9 .
\]

The pseudo-inverse, the pinned solve and the three-ion primitive cell agree with this to better than \(10^{-4}\) relative to \(\chi\).

Sampling used 256 replicas of 6000 steps of 5 fs, 7.68 ns in all. With \(\gamma=50\) and \(\omega=55.3\) ps⁻¹, \(\tau=18.2\) fs, and the predicted error per axis is \(2\sqrt{0.0182/7680}=0.31\) %, which the replica spread reproduces. The mean over axes is \(\chi=19.87\pm0.04\), 1.2 standard errors below the inversion. The off-diagonal elements are zero within their errors. The 1.9 % bias of the other splitting would have been more than ten times the 0.18 % error of this mean.

The lowest mode on a \(4\times4\times4\) wavevector mesh, without \(q=0\), is at 75 cm⁻¹, so no instability appears at those points. This mode is the transverse acoustic branch at the smallest mesh wavevector along a cube axis. Its frequency falls as the mesh is refined (38 cm⁻¹ for \(8\times8\times8\), 25 cm⁻¹ for \(12\times12\times12\), both stable), so it is not a measure of the stability margin.

## The open-circuit limit

If \(D_z=\varepsilon_0\varepsilon_\infty E_z+M_z/V=0\), the lattice feels \(E_z=-M_z/(\varepsilon_0\varepsilon_\infty V)\). This force derives from the extra energy \(M_z^2/(2\varepsilon_0\varepsilon_\infty V)\). The Gaussian weight of \(M_z\) is multiplied by another Gaussian, so inverse variances add. The normalized fluctuation \(g=\langle M_z^2\rangle/(\varepsilon_0VkT)\) obeys

\[
\frac1g=\frac1\chi+\frac1{\varepsilon_\infty},\qquad \chi=\frac{g\,\varepsilon_\infty}{\varepsilon_\infty-g}.
\]

For \(\chi\ll\varepsilon_\infty\) the boundary hardly matters. For \(\chi\gg\varepsilon_\infty\), \(g\) saturates at \(\varepsilon_\infty\) and carries little information on \(\chi\). Differentiation gives \(d\chi/\chi=(dg/g)\,\varepsilon_\infty/(\varepsilon_\infty-g)\). Since \(\varepsilon_\infty-g=\varepsilon_\infty^2/(\varepsilon_\infty+\chi)\), the relative error grows by \((\varepsilon_\infty+\chi)/\varepsilon_\infty=4.98\). A second run gave \(g=3.989\pm0.010\) against 3.997 predicted, and from it \(\chi=19.7\pm0.2\). Its x axis, still at zero field, gave \(20.04\pm0.06\), 1.9 standard errors high.

The same stiffening separates the optical modes. The zero-field polar stiffness is \(A/\chi\), and the longitudinal field adds \(A/\varepsilon_\infty\), so \(\omega_{LO}^2/\omega_{TO}^2=1+\chi/\varepsilon_\infty\). The phonon calculation gives 293 cm⁻¹ for the transverse mode at \(q=0\) with the field term omitted, and 655 cm⁻¹ for the longitudinal mode at small \(q\). The ratio of their squares is 4.98, as required.

## Other failures, and the real material

**Quantum ions.** A quantum oscillator has the variance \((\hbar/2\omega)\coth y\), with \(y=\hbar\omega/2kT\); divided by \(kT/\omega^2\) this is \(y\coth y=1.16\) for the TO mode. Quantum variances inserted in the classical formula would overstate \(\chi\) by 16 %. The harmonic static response itself is unchanged, because a constant force shifts the oscillator by the same amount.

**Anharmonic bonds.** For a Morse bond with decay rate \(\alpha\), the curvature at stretch \(x\) is \(L(2e^{-2\alpha x}-e^{-\alpha x})\). Averaging over a Gaussian stretch of rms \(\sigma\) gives \(L(2e^{2\alpha^2\sigma^2}-e^{\alpha^2\sigma^2/2})\). With an assumed \(\alpha=1.5\) Å⁻¹ and \(\sigma=0.087\) Å from the harmonic 12-ion cell, the mean curvature rises by 6 %. Taken alone, this would lower \(\chi\) by 12 %, to 17.6, because the partial cancellation amplifies it. A converged wavevector mesh gives \(\sigma=0.088\) Å and 17.5. The estimate measures the stretch along the fixed bond direction. Sideways motion also lengthens the bond and adds a tension term at the same order in \(kT\); with the Morse energy taken at the true bond length and averaged over the same harmonic distribution, the change is about half as large, to about 18.6. Neither number is a prediction of \(\chi\) at 300 K. Thermal expansion and the cubic terms, which couple the polar mode to other phonons, are left out and can outweigh the stiffening. Sampling does not supply a net change for this model either: with these Morse bonds in place of the stretching springs, the 12-ion cell breaks up at 300 K. The thermal and field estimates in this paragraph therefore describe a lattice that does not survive, and show only the size of single terms. For classical ions, the net change has to come from sampling with anharmonic forces that keep the lattice intact. Zero-point motion, which widens the bond stretch, is a further correction. At 5 MV/cm, comparable to breakdown fields of HfO₂ films, the harmonic model gives a sublattice shift of 0.033 Å and an ionic polarization of 8.8 µC/cm². For a field along a cube axis, the change in mean curvature caused by this shift would alone lower the slope \(\partial P/\partial E\) of the ionic part by a further 0.6 %. The shift also lengthens and rotates the bonds at the same order in \(s^2\); with the Morse energy taken at the true bond length, the slope rises by about 0.4 % instead. The effect is below 1 % in both treatments, and the curvature term alone does not fix its sign. For other field directions the two O sublattices can also move against each other, which this estimate leaves out.

**HfO₂ in a gate stack.** The parameters are rough values for cubic HfO₂, and the permittivity near 25 follows from that choice. Bulk HfO₂ at room temperature is monoclinic, with a lower permittivity, roughly 16 to 20; the model's stability follows from its chosen springs and says nothing about phase preference. If it keeps the model's bulk permittivity, the 2 nm film has an equivalent oxide thickness of \(2.0\times3.9/24.9=0.31\) nm, or 1.56 nm if the ionic part is left out. A real stack often also contains a thin SiO₂-like layer in series. If that layer were 0.5 nm thick with permittivity 3.9, the total would be 0.81 nm, more than twice the value for the HfO₂ film alone.

The numerical output follows.

## Numbers as computed

```
Lattice constant: 5.10 A; cell volume: 132.65 A^3; ions: 12
Born charges Hf, O: 5.6, -2.8 e; eps_inf: 5.0
Bond springs, stretch and sideways: 7.00, 0.25 eV/A^2
Masses Hf, O: 178.49, 15.999 u
Temperature: 300 K; kT: 25.852 meV
Coupling A = Z^2 e^2/(eps0 v): 171.115 eV/A^2
Total bond stiffness K: 20.000 eV/A^2
Lorentz softening A/(3 eps_inf): 11.408 eV/A^2
Polar-mode stiffness: 8.592 eV/A^2
Ewald minus direct sum, relative to 4 pi/V: 1.2e-05
Smallest nonzero eigenvalue of Phi, 12 ions: 2.710 eV/A^2
Ionic susceptibility by inversion: 19.9148
Static permittivity by inversion: 24.9148
TO and LO wavenumbers: 293.4, 655.1 1/cm
LO/TO frequency ratio squared: 4.9829
Lowest mode on 4x4x4 mesh without q=0: 74.9 1/cm (minus: unstable)
Time step: 5.0 fs; friction: 50 1/ps
TO angular frequency: 55.28 rad/ps; times step: 0.2764
Replicas: 256; equilibration, sampled steps: 500, 6000
Total sampled time: 7.680 ns
Variance ratio, thermostat inside: 1.000000
Variance ratio, thermostat outside: 1.019468
Mean dipole x, y, z: 0.0024, -0.0006, 0.0007 e A
Sampled chi_xx: 19.934 +- 0.063
Sampled chi_yy: 19.868 +- 0.058
Sampled chi_zz: 19.808 +- 0.063
Sampled chi_xy: 0.017 +- 0.043
Sampled chi_xz: 0.030 +- 0.045
Sampled chi_yz: 0.030 +- 0.043
Sampled chi, mean of three axes: 19.870 +- 0.036
Sampled static permittivity: 24.870 +- 0.036
Rms dipole per axis: 0.614 e A
Correlation time of squared dipole: 18.18 fs
Relative error per axis, predicted: 0.308 %
Relative error per axis, from replicas: 0.308 %
Open-circuit fluctuation g_zz, theory: 3.9966
Open-circuit g_zz, sampled: 3.9886 +- 0.0100
Open-circuit run, g_xx: 20.035 +- 0.063
chi recovered from g_zz: 19.717 +- 0.245
Relative-error amplification: 4.983
Film: 2.0 nm; SiO2 reference permittivity: 3.9
Equivalent oxide thickness, full: 0.313 nm
Equivalent oxide thickness, eps_inf only: 1.560 nm
Field: 5.0 MV/cm; ionic polarization: 8.816 uC/cm2
Field-induced Hf-O sublattice shift: 0.0326 A
Quantum/classical dipole variance of TO mode: 1.1599
Rms thermal bond stretch: 0.0871 A; Morse decay rate: 1.5 1/A
Thermal bond stiffening estimate: 6.09 %
chi with thermal stiffening: 17.588; change: -11.68 %
Further change of chi at the field: -0.55 %
```
